# Double-barrier height at a charged grain boundary

## Statement

A solid consists of grains of width $w$ and static permittivity $\varepsilon=\varepsilon_r\varepsilon_0$. It contains a uniform density $N$ of fixed positive donor charges, each equal to the elementary charge $q$; SI units are used. Each grain boundary carries $Q$ electron traps per area, neutral when empty and of charge $-q$ when filled. Trapped electrons leave a positive layer on either side of the boundary, so the conduction-band edge rises towards it from both sides. The height $E_B$ of this double barrier is the electron energy of the band edge at the boundary minus that at the grain centre. The barrier voltage is $E_B/q$.

Under the five premises of the next section, the barrier for $Q<Nw$ with all traps filled is

$$E_B=\frac{q^2Q^2}{8\varepsilon N},\tag{1}$$

and the barrier for fully depleted grains is

$$E_B=\frac{q^2Nw^2}{8\varepsilon}.\tag{2}$$

The two expressions cross at the density and height

$$N_*=\frac{Q}{w},\qquad E_*=\frac{q^2Qw}{8\varepsilon}.\tag{3}$$

Traps are called **deep** if they lie at least $E_*$ below the band edge at the boundary. For deep traps, (2) holds for $N\le N_*$ and (1) for $N\ge N_*$, so the barrier peaks at $N=Q/w$ with height $E_*$.

For a single trap level of any depth $\Delta>0$,

$$E_B=\min\left\{\frac{q^2Q^2}{8\varepsilon N},\ \frac{q^2Nw^2}{8\varepsilon},\ \Delta\right\}.\tag{4}$$

If $\Delta<E_*$, a plateau of height $\Delta$ replaces the peak.

## The two-level model

The model has one band level and one trap level, and rests on these premises.

1. The boundaries are planes of zero thickness at $x=0,\pm w,\pm2w,\dots$ The charge distribution is continuous, uniform along these planes, periodic in $x$ and mirror symmetric about each boundary. No voltage is applied.
2. The grains are a linear dielectric of uniform permittivity, and the electrons interact through the mean electrostatic field.
3. The donors stay ionised and supply $N$ electrons per volume. Of these, $s$ per area sit in the traps of each boundary, with $0\le s\le Q$. The rest are conduction electrons of density $n(x)\ge0$. There are no other charges.
4. Conduction electrons occupy a single level, the local band edge, which accepts any density at no cost in kinetic energy. All traps have one level, a distance $\Delta$ below the band edge at the boundary.
5. The temperature is zero, so equilibrium is the state of lowest energy.

Premises 4 and 5 define the depletion limit. By symmetry it suffices to treat the half grain $0\le x\le w/2$.

## Proof

### Electrostatics

Let $u(x)=-q\phi(x)$ be the potential energy of an electron in the electrostatic potential $\phi$, with $u(w/2)=0$. The band edge follows $u$, so $E_B=u(0)$. Write $g(x)=N-n(x)$ for the net positive charge density in units of $q$. Poisson's equation and the mirror symmetry at the grain centre give

$$u''=\frac{q^2}{\varepsilon}\,g(x),\qquad u'(w/2)=0.\tag{5}$$

Each period is neutral, and half the trapped charge is balanced on each side of the boundary:

$$\int_0^{w/2}g\,dx=\frac s2,\qquad u'(0^+)=-\frac{q^2s}{2\varepsilon}.\tag{6}$$

Since $n\ge0$ implies $g\le N$, equation (6) requires $s\le Nw$: a boundary cannot hold more electrons than one grain supplies.

Multiply (5) by $x$ and integrate by parts. The term $xu'$ vanishes at both ends, which leaves

$$E_B=\frac{q^2}{\varepsilon}\int_0^{w/2}x\,g(x)\,dx.\tag{7}$$

The barrier is thus fixed by the first moment of the space charge. Equations (5) to (7) use premises 1 to 3 alone.

### Charge profile at fixed trap occupation

Each electron moved from the band level to the trap level lowers the non-electrostatic energy by $\Delta$. The electric field is $u'/q$ and its energy density is $\varepsilon u'^2/(2q^2)$. Adding the two half grains, the energy per area of one period is

$$U=-\Delta\,s+\frac{\varepsilon}{q^2}\int_0^{w/2}u'^2\,dx.\tag{8}$$

Hold $s$ fixed and define the length $d=s/(2N)$, which cannot exceed $w/2$. Integrating (5) outwards from the boundary and using $g\le N$ gives

$$-u'(x)=\frac{q^2}{\varepsilon}\left[\frac s2-\int_0^x g\,dx'\right]\ge\frac{q^2N}{\varepsilon}\,(d-x).$$

For $x<d$ the right side is positive and sets a lower bound on $|u'|$. For $x>d$ the lower bound on $|u'|$ is zero. Both bounds are reached by the step profile

$$g_0(x)=\begin{cases}N,&0<x<d,\\0,&d<x\le w/2,\end{cases}$$

which therefore minimises (8). The ground state has a layer of width $d$ without conduction electrons on each side of the boundary, and a neutral core between the layers if $d<w/2$. Within a layer

$$u(x)=\frac{q^2N}{2\varepsilon}\,(d-|x|)^2,$$

and $u=0$ in the core. Setting $x=0$, or inserting $g_0$ in (7), gives

$$E_B(s)=\frac{q^2Nd^2}{2\varepsilon}=\frac{q^2s^2}{8\varepsilon N}.\tag{9}$$

### Trap occupation

With the step profile, the energy (8) depends on the single variable $s$:

$$U(s)=-\Delta\,s+\frac{q^2s^3}{24\varepsilon N},\qquad \frac{dU}{ds}=E_B(s)-\Delta.\tag{10}$$

A further trapped electron gains the depth $\Delta$ and pays the barrier already present. The slope increases with $s$ and vanishes at

$$s_\Delta=\frac{\sqrt{8\varepsilon N\Delta}}{q}.$$

On the allowed interval $0\le s\le\min\{Q,Nw\}$ the minimum of $U$ lies at $s_\Delta$ if that point belongs to the interval, and at the upper end otherwise. Hence

$$s=\min\{Q,\ Nw,\ s_\Delta\}.\tag{11}$$

Because (9) increases with $s$, inserting (11) gives (4), and with it (1) and (2).

The Fermi level $\mu$ coincides with any level that is partly occupied. Measured from the band edge at the grain centre, the band level of a neutral core lies at zero and the trap level at $E_B-\Delta$. The three regimes, each applying where its value of $s$ is the smallest of the three, are as follows.

| Regime | $s$ | $d$ | $E_B$ | $\mu$ |
|---|---|---|---|---|
| Filled traps | $Q$ | $Q/(2N)$ | $q^2Q^2/(8\varepsilon N)$ | $0$ |
| Fully depleted grains | $Nw$ | $w/2$ | $q^2Nw^2/(8\varepsilon)$ | $E_B-\Delta$ |
| Pinned barrier | $s_\Delta$ | $\sqrt{2\varepsilon\Delta/(q^2N)}$ | $\Delta$ | $0$ |

The condition that all traps fill therefore has two parts: the grain must supply enough electrons, $Q\le Nw$, and the trap level must not rise above the Fermi level, $q^2Q^2/(8\varepsilon N)\le\Delta$.

### The maximum

In terms of $\nu=N/N_*$ and $\delta=\Delta/E_*$, equation (4) reads

$$\frac{E_B}{E_*}=\min\left\{\frac1\nu,\ \nu,\ \delta\right\}.\tag{12}$$

The smaller of $\nu$ and $1/\nu$ is at most 1. For $\delta\ge1$ the third entry thus has no effect, and the barrier has a cusp of height $E_*$ at $\nu=1$. This proves the statement on deep traps. Below the cusp the depletion width stays at $w/2$ while the charge grows in proportion to $N$. Above it the charge stays at $Q$ while the width shrinks as $1/N$.

For $\delta<1$ the barrier equals $\Delta$ over the whole interval

$$\delta N_*\le N\le N_*/\delta.\tag{13}$$

Both finite capacities are needed for a peak. Letting $Q\to\infty$ in (4) removes the falling branch, and letting $w\to\infty$ removes the rising one.

## Comparison with the general case

### Several trap levels

Let the traps have different depths, with total density $Q$. At lowest energy they fill in order of decreasing depth, and the slope in (10) becomes $E_B(s)-\Delta(s)$, where $\Delta(s)$ is the depth of the level being filled. For $s<\min\{Q,Nw\}$ one has $s^2<QNw$, so (9) gives $E_B(s)<E_*$. If every depth is at least $E_*$, the slope is negative up to the end of the interval and $s=\min\{Q,Nw\}$. Any set of deep traps therefore gives the same barrier as the single deep level.

### Any monotonic electron profile

Drop premises 4 and 5, and suppose that $0\le n\le N$ and that $n$ does not decrease from the boundary to the grain centre. Then

$$\frac{q^2s^2}{8\varepsilon N}\le E_B\le\frac{q^2sw}{8\varepsilon}.\tag{14}$$

For the lower bound, note that $g$ and $g_0$ have the same integral, so

$$\int_0^{w/2}x\,(g-g_0)\,dx=\int_0^{w/2}(x-d)(g-g_0)\,dx\ge0.$$

The inequality holds because both factors are non-positive for $x<d$ and non-negative for $x>d$. For the upper bound, $g$ does not increase with $x$, so

$$\int_0^{w/2}\left(x-\frac w4\right)\left[g(x)-g(w/4)\right]dx\le0.$$

The constant $g(w/4)$ drops out on integration, and (6) gives $\int_0^{w/2}xg\,dx\le sw/8$. Equation (7) turns the two inequalities into (14).

The two-level model thus has the lowest barrier possible for a given trapped charge. At $s=Nw$ the bounds coincide and give (2). Since $s\le Q$, no such profile has a barrier above $E_*$, the value that the model reaches at its peak.

### Boltzmann electrons

Let the conduction electrons follow $n=n_0e^{-u/k_BT}$ at temperature $T$, with $n_0$ their density at the grain centre. If $n_0\ge N$, equation (5) keeps $u\le0$ and $n\ge N$ across the grain, which contradicts $s>0$. Hence $n_0<N$, the energy $u$ rises monotonically towards the boundary, and (14) applies. Multiplying (5) by $u'$ and integrating from the centre gives

$$\frac12u'^2=\frac{q^2}{\varepsilon}\left[Nu-n_0k_BT\left(1-e^{-u/k_BT}\right)\right].\tag{15}$$

At the boundary, (6) fixes $u'$, so that

$$E_B=\frac{q^2s^2}{8\varepsilon N}+\frac{n_0}{N}\,k_BT\left(1-e^{-E_B/k_BT}\right).\tag{16}$$

At equal trapped charge the barrier exceeds the two-level value (9) by less than $k_BT$. For given $s$, the unknowns $n_0$ and $E_B$ follow from (16) together with the width condition

$$\frac w2=\int_0^{E_B}\frac{du}{|u'|},\tag{17}$$

in which $|u'|$ is taken from (15).

## Numbers for a reduced TiO₂ film

Take a film with grains of width 20 nm, modelled as rutile slabs with the $c$ axis assumed normal to the boundaries. The compiled static dielectric constant along $c$ is 170 (Crystal data cards). Assume a trap density of 10¹⁴ cm⁻² and a trap depth of 1 eV. The donors are taken to be oxygen vacancies with an assumed charge of 2 elementary charges each, so that $N$ is that multiple of the vacancy density. The results below rest on these assumptions and belong to the model.

Equation (3) gives $N_*$ = 5.00 × 10¹⁹ cm⁻³ and $E_*$ = 266 meV. With the compiled lattice constants $a$ = 4.59308 Å and $c$ = 2.95889 Å (Burdett 1987), the peak corresponds to 0.00156 vacancies per unit cell of volume $a^2c$.

The ratio $\delta$ is 3.76, so the traps are deep. Since $E_*$ grows with $w$, they remain deep up to a grain width $8\varepsilon\Delta/(q^2Q)$ = 75.2 nm. The trap depth is smaller than the compiled transport gap of 3.05 eV (He 2017). The valence band therefore lies below the trap level, which in each regime is at or below $\mu$; it stays full, as premise 3 requires.

The table follows from (9) and (11). Its last column is for a shallow level with an assumed depth of 0.1 eV and the same $Q$.

| $N$ (cm⁻³) | $\nu$ | $s/Q$, deep | $d$ (nm), deep | $E_B$ (meV), deep | $E_B$ (meV), shallow |
|---|---|---|---|---|---|
| 10¹⁹ | 0.200 | 0.200 | 10 | 53.2 | 53.2 |
| 2.5 × 10¹⁹ | 0.500 | 0.500 | 10 | 133 | 100 |
| 5 × 10¹⁹ | 1 | 1 | 10 | 266 | 100 |
| 10²⁰ | 2 | 1 | 5 | 133 | 100 |
| 2.5 × 10²⁰ | 5 | 1 | 2 | 53.2 | 53.2 |

For the deep level, the first two rows obey (2), the last two obey (1), and the middle row is the peak. The first and last rows have the same barrier, as the symmetry $\nu\to1/\nu$ of (12) demands. They differ in the mean conduction-electron density $N-s/w$, which is zero in the first row and 2.00 × 10²⁰ cm⁻³ in the last.

For the shallow level $\delta$ = 0.376. By (13), the barrier is pinned at the trap depth from 1.88 × 10¹⁹ cm⁻³ to 1.33 × 10²⁰ cm⁻³, a range that contains the three middle rows. At $N=N_*$ the filled fraction of these traps is 0.613.

Finally, take Boltzmann electrons at 300 K and $N$ = 10²⁰ cm⁻³, with $s=Q$ imposed. Solving (15) to (17) gives $n_0/N$ = 0.947 and $E_B$ = 157 meV. This lies between the bounds (14), which are 133 meV and 266 meV. It exceeds the two-level result (1) by 24.4 meV, less than $k_BT$ = 25.9 meV.